\section*{The Miller Exponent at Breakdown in a Uniform Avalanche Layer}

\section{Problem}

A reverse-biased diode contains a fully depleted layer of width $W$. The field in it has the same magnitude $E$ everywhere, so the total voltage across the layer is $V=EW$. An electron or a hole drifting through the layer can create a new electron--hole pair by impact ionization. The mean number of pairs that one carrier creates per unit length of drift is the ionization coefficient. It is taken to be the same for both carriers and to depend on the local field alone:
\begin{equation}
\alpha(E)=A\,e^{-b/E}.
\label{eq:alpha}
\end{equation}
Here $A$ is an inverse length and $b$ is a field; both are constants. The gain $M$ is the steady current leaving the layer divided by the current injected into it. Near the breakdown voltage $V_B$, where $M$ diverges, a measured gain can be fitted with the Miller form
\begin{equation}
M=\frac{1}{1-(V/V_B)^n}.
\label{eq:miller}
\end{equation}
Solving for the power gives $1-1/M=(V/V_B)^n$. The logarithm of the right side is $n\ln V-n\ln V_B$, so its slope against $\ln V$ is $n$. For a gain curve that is not a pure power, this slope defines a local exponent:
\begin{equation}
n(V)=\frac{d\ln(1-1/M)}{d\ln V}.
\label{eq:def}
\end{equation}

(a) Show that at breakdown, approached from below, the local exponent is $b/E_B$, where $E_B=V_B/W$.

(b) Evaluate it for $b=20$~MV/cm and $E_B=2.5$~MV/cm. For a layer of width $W=1000$~nm, find also $V_B$ and the prefactor $A$ that these values imply.

(c) Determine how well a constant exponent describes the gain below breakdown, and what happens to the exponent when the two carriers ionize at different rates.

The currents are assumed small enough that the moving carriers do not alter the field. Recombination in the layer is neglected.

\section{First estimate by scaling}

A carrier that crosses the whole layer makes $\alpha W$ pairs on average. The new carriers ionize in turn, and the avalanche sustains itself when this feedback reaches order one. The question is how fast the feedback dies away when the voltage is lowered.

Lower the voltage by a small fraction $\delta$, from $V_B$ to $(1-\delta)V_B$. The field falls by the same fraction, and
\begin{equation}
\frac{b}{E}=\frac{b}{E_B(1-\delta)}\approx\frac{b}{E_B}(1+\delta).
\end{equation}
The coefficient therefore falls by the factor $e^{-(b/E_B)\delta}$, which is $1/e$ when $\delta\sim E_B/b$. In the Miller form, $(1-\delta)^n\approx e^{-n\delta}$ falls to $1/e$ when $\delta\sim1/n$. Equating the two intervals gives
\begin{equation}
n\sim\frac{b}{E_B}=\frac{20}{2.5}=8 .
\end{equation}

This argument assumes that $1-1/M$ is proportional to the number of ionizations per crossing. Without a calculation of the gain that is a guess, and a numerical factor in front of $b/E_B$ remains open.

\section{Exact solution}

\subsection{The gain}

Let electrons drift towards $+x$ and holes towards $-x$, with the layer between $x=0$ and $x=W$. Their charges are opposite and so are their velocities, so the two electric currents have the same sign. Let $J_n$ and $J_p$ be the magnitudes of the current densities. In a slice $dx$ the electrons create pairs in proportion to $\alpha J_n\,dx$ and the holes in proportion to $\alpha J_p\,dx$. Each pair adds one electron and one hole. The electron current grows along $+x$, the hole current along $-x$:
\begin{align}
\frac{dJ_n}{dx}&=\alpha(J_n+J_p), &
\frac{dJ_p}{dx}&=-\alpha(J_n+J_p).
\label{eq:balance}
\end{align}
The sum of the two equations is zero, so the total $J=J_n+J_p$ does not depend on $x$. The first equation is then $dJ_n/dx=\alpha J$ with a constant right side, and its integral is
\begin{equation}
J_n(W)-J_n(0)=\alpha W J .
\end{equation}

Suppose that electrons are injected at $x=0$ and no holes enter at $x=W$. Then $J_p(W)=0$, so $J_n(W)=J$. The gain is $M=J/J_n(0)$. Dividing by $J$ gives
\begin{equation}
1-\frac1M=\alpha W,\qquad M=\frac{1}{1-\alpha W}.
\label{eq:gain}
\end{equation}
If holes are injected at $x=W$ instead, $J_n(0)=0$ and $J_n(W)=J-J_p(W)$. With $M=J/J_p(W)$ the same result follows.

There is a simple reason for this form. A pair born at $x$ sends its electron over the distance $W-x$ and its hole over the distance $x$. Together they travel $W$ wherever the pair is born, so every pair has $\alpha W$ direct descendants on average. The injected carrier also travels $W$. The two members of a pair together carry one elementary charge across the layer, just as the injected carrier does, so the gain is one plus the mean number of pairs per injected carrier. This is the geometric series $1+\alpha W+(\alpha W)^2+\dots$, whose sum is (\ref{eq:gain}) for $\alpha W<1$.

\subsection{Breakdown and the exponent}

The gain diverges at $\alpha W=1$. With (\ref{eq:alpha}) this reads $AW=e^{b/E_B}$, so
\begin{equation}
E_B=\frac{b}{\ln(AW)},\qquad V_B=E_BW,
\label{eq:EB}
\end{equation}
which requires $AW>1$. Below breakdown, (\ref{eq:gain}) gives
\begin{equation}
\ln\!\left(1-\frac1M\right)=\ln(AW)-\frac bE .
\end{equation}
At fixed $W$, $V=EW$ implies $d\ln V=d\ln E=dE/E$. The local exponent is therefore
\begin{equation}
n(V)=E\,\frac{d}{dE}\left[\ln(AW)-\frac bE\right]=E\,\frac{b}{E^2}=\frac bE .
\label{eq:n}
\end{equation}
As $V$ approaches $V_B$ from below,
\begin{equation}
n_B=\frac{b}{E_B}=\ln(AW),
\label{eq:nB}
\end{equation}
which proves part (a). The second form shows that the exponent depends on the material and the layer through the single number $AW$.

\subsection{Numbers}

For $b=20$~MV/cm and $E_B=2.5$~MV/cm,
\begin{equation}
n_B=\frac{20}{2.5}=8 .
\end{equation}
With $W=1000$~nm, which is $10^{-4}$~cm, the breakdown voltage is $V_B=2.5\times10^{6}\times10^{-4}=250$~V. The breakdown condition gives $AW=e^8=2981$, hence $A=2.98\times10^{7}$~cm$^{-1}$. This $A$ is fixed by the chosen breakdown field and is not a measured property.

Now keep $A$ and $b$ and change the width. By (\ref{eq:nB}), doubling $W$ adds $\ln2=0.693$ to the exponent. A layer of 2000~nm has $E_B=2.301$~MV/cm and $n_B=8.693$; one of 500~nm has $E_B=2.737$~MV/cm and $n_B=7.307$. The thicker layer needs fewer ionizations per unit length, breaks down at a lower field, and sits where a given relative change of field causes a larger relative change of $\alpha$.

\section{Comparison of the estimate with the solution}

\subsection{Why the factor is one}

The estimate and the solution agree, with a factor of one, because $1-1/M$ equals $\alpha W$ when the coefficients are equal. The estimate had assumed this proportionality. It had also replaced a slope by a finite interval, and the cost of that can be found. Write $x=V/V_B$ from here on. Since $b/E=n_B/x$ and $\ln(AW)=n_B$,
\begin{equation}
1-\frac1M=\alpha W=\exp\!\left[-n_B\left(\frac1x-1\right)\right].
\label{eq:curve}
\end{equation}
An exponent fitted between $x$ and breakdown is the ratio of the logarithms,
\begin{equation}
n_{\rm fit}=\frac{\ln(1-1/M)}{\ln x}=n_B\,\frac{1/x-1}{\ln(1/x)} .
\end{equation}
With $\delta=1-x$ small, $1/x-1\approx\delta+\delta^2$ and $\ln(1/x)\approx\delta+\delta^2/2$, so $n_{\rm fit}\approx n_B(1+\delta/2)$. At $x=0.90$ the solution has $\alpha W=0.4111$, and $\ln0.4111/\ln0.90=8.44$. At $x=0.80$ it has $\alpha W=0.1353$, and the fitted exponent is 8.96. A fit over a finite range thus returns more than 8 in this model, while the local exponent at the lower end is larger still: $8/0.80=10$.

\subsection{The gain below breakdown}

The Miller form with constant $n=n_B$ can be set beside (\ref{eq:curve}):

\begin{center}
\begin{tabular}{cccc}
$V/V_B$ & $M$, model & $M$, Miller & local $n$\\
0.80 & 1.157 & 1.202 & 10.000\\
0.90 & 1.698 & 1.756 & 8.889\\
0.99 & 12.882 & 12.944 & 8.081
\end{tabular}
\end{center}

The model gain at $x=0.90$ was also obtained by following 200\,000 injected electrons and all their descendants, with ionizations drawn at random at the rate $\alpha$ along each path. The mean gain was 1.697.

The Miller gain is the larger one for every $0<x<1$. This follows from $\ln(1/x)<1/x-1$, which makes $x^{n_B}=e^{-n_B\ln(1/x)}$ larger than the exponential in (\ref{eq:curve}). Near breakdown the difference can be calculated. In the model, with $y=n_B(1/x-1)=n_B(\delta+\delta^2+\dots)$,
\begin{align}
\frac1M&=1-e^{-y}=y-\frac{y^2}{2}+\dots\nonumber\\
&=n_B\delta\left[1+\left(1-\frac{n_B}{2}\right)\delta+\dots\right],\\
M&=\frac{1}{n_B\delta}+\frac12-\frac1{n_B}+O(\delta).
\end{align}
For the Miller form, the binomial series gives
\begin{align}
\frac1M&=1-(1-\delta)^{n_B}
=n_B\delta\left[1-\frac{n_B-1}{2}\delta+\dots\right],\\
M&=\frac{1}{n_B\delta}+\frac12-\frac{1}{2n_B}+O(\delta).
\end{align}
The diverging terms agree, and the Miller gain exceeds the model gain by $1/(2n_B)=0.0625$ in the limit. At $x=0.99$ the table gives $12.944-12.882=0.062$.

At lower voltage the gain itself remains close, but the excess $M-1$, which counts the pairs created per injected carrier, does not. At $x=0.80$ it is 0.202 for Miller and 0.157 in the model. The Miller value is too high by 29\,\% relative to the model. A constant exponent is thus good for the divergence and poor for the onset of multiplication.

\subsection{Unequal coefficients: where the estimate fails}

Let electrons ionize with coefficient $\alpha$ and holes with $\beta=r\alpha$, where $r\neq1$ is independent of field. Both then share the same $b$. The balance becomes $dJ_n/dx=\alpha J_n+\beta J_p$. With $J_p=J-J_n$ and $\Delta=\alpha-\beta$,
\begin{equation}
\frac{dJ_n}{dx}=\Delta J_n+\beta J,\qquad
J_n(x)+\frac{\beta J}{\Delta}=\left[J_n(0)+\frac{\beta J}{\Delta}\right]e^{\Delta x}.
\end{equation}

For electron injection, $J_n(W)=J$ and $J_n(0)=J/M_e$. The left side at $x=W$ is $J(\Delta+\beta)/\Delta=J\alpha/\Delta$, so
\begin{equation}
\frac1{M_e}=\frac{\alpha e^{-\Delta W}-\beta}{\Delta},\qquad
1-\frac1{M_e}=\frac{\alpha}{\Delta}\left(1-e^{-\Delta W}\right).
\label{eq:Me}
\end{equation}
For hole injection, $J_n(0)=0$ and $J_n(W)=J(1-1/M_h)$, so
\begin{equation}
1-\frac1{M_h}=\frac{\beta}{\Delta}\left(e^{\Delta W}-1\right).
\label{eq:Mh}
\end{equation}
Setting either right side to one gives the same breakdown condition, $e^{\Delta W}=\alpha/\beta$.

The ratios $\alpha/\Delta$ and $\beta/\Delta$ do not depend on field, while $\Delta W$ is proportional to $\alpha$, so $d(\Delta W)/d\ln E=\Delta W\,b/E$. At breakdown $1-1/M=1$, and the logarithmic slope equals the plain slope of (\ref{eq:Me}) or (\ref{eq:Mh}):
\begin{align}
n_e&=\alpha W e^{-\Delta W}\frac{b}{E_B}=\beta W\,\frac{b}{E_B},\\
n_h&=\beta W e^{\Delta W}\frac{b}{E_B}=\alpha W\,\frac{b}{E_B}.
\end{align}
The factor left open by the estimate is therefore the number of ionizations per crossing by the carrier that was \emph{not} injected. For $r\to1$ both factors tend to one.

Take $r=10$, and choose the electron prefactor so that breakdown stays at 2.5~MV/cm. The condition $-9\alpha W=\ln(1/10)$ gives $\alpha W=0.2558$ and $\beta W=2.558$. Then $n_e=20.5$ for electron injection and $n_h=2.05$ for hole injection, in the same diode at the same breakdown voltage. These are slopes at $V_B$ only. At $x=0.90$, (\ref{eq:Me}) and (\ref{eq:Mh}) give $M_e=1.21$ and $M_h=3.12$, against 1.70 for equal coefficients: injecting the strongly ionizing holes spreads the multiplication further below breakdown, and injecting electrons concentrates it near $V_B$. The local exponents there have already moved to 13.8 and 5.3. At $x=0.70$ they are 11.9 and 11.0, close to $b/E=11.4$, and $M_h$ is down to 1.09. For $r=10$ a constant exponent is therefore a much poorer description than for equal coefficients: the Miller form with $n=2.05$ gives 5.15 at $x=0.90$, in place of 3.12. This is not so for every ratio. For electron injection at $r=1.5$ the local exponent is 9.7, 9.7 and 10.3 at $x=1$, 0.90 and 0.80, and a constant exponent fits better than for equal coefficients.

\section{Relation to real devices}

The parameters lie in the rough regime of punch-through diodes in gallium nitride, whose breakdown fields are a few MV/cm. For a lightly doped layer between heavily doped contacts, the assumption that fails most seriously is the equality of the coefficients. Reported values for this material differ between electrons and holes, by amounts that vary among data sets, and $b$ differs as well. The ratio of 10 used above is a rough illustration. With a common $b$ it moves the exponent at breakdown from 8 to about 20 or 2, and an exponent fitted from $x=0.90$ to about 16.5 or 3.7. When $b$ differs between the carriers, the ratio changes with field and the formulas for $n_e$ and $n_h$ above no longer hold. The value 8 therefore cannot be carried over to such a diode without knowing both coefficients: the exponent depends on the ratio of the coefficients and on which carrier starts the avalanche. Pairs generated evenly throughout the layer are a third case: their gain is the average over the place of birth, and for $r=10$ with a common $b$ the exponent at breakdown is 5.2. The other effects below are sized with rough inputs, each taken separately with equal coefficients.

\emph{Applied voltage.} The exponent refers to the total voltage $V=V_a+V_{bi}$, with $V_a$ the applied and $V_{bi}$ the built-in part. Since $d\ln V/d\ln V_a=V_a/V$, the exponent in $V_a$ is $8\times247/250=7.90$ for $V_{bi}=3$~V.

\emph{Residual doping.} A doping of $10^{16}$~cm$^{-3}$ with relative permittivity 10 changes the field by 0.181~MV/cm across the layer. The total current is still constant, so $\alpha W$ in (\ref{eq:gain}) is replaced by $\int_0^W\alpha\,dx$. If the whole voltage drops across the layer, the mean field is fixed at fixed voltage, and the term linear in the deviation from it integrates to zero. The effect is of second order: the breakdown voltage becomes 249.7~V and the exponent 7.97. It stays small only while the change of field is small. For $10^{17}$~cm$^{-3}$ the values are 220~V and 5.8. For $3\times10^{17}$~cm$^{-3}$ the layer is no longer fully depleted at breakdown, the depleted width grows with voltage, and the exponent is 3.7. The result $n_B=b/E_B$ does not apply to such junctions.

\emph{Contact layers.} The field ends on depleted charge in the p and n layers that bound the region. With doping $N$ and permittivity $\varepsilon$ on each side, each is depleted over $\varepsilon E/(qN)$, with $q$ the elementary charge, and the voltage becomes $V=EW+\varepsilon E^2/(qN)$. These layers also add a little to $\int\alpha\,dx$. With relative permittivity 10, $N=10^{19}$~cm$^{-3}$ gives $V_B=253$~V and an exponent of 7.9, and $N=10^{18}$~cm$^{-3}$ gives 283~V and 7.2. The relation $V=EW$ thus requires heavily doped contacts.

\emph{Temperature.} Heating changes the coefficients. By (\ref{eq:EB}) and (\ref{eq:nB}), a rise of $b$ by 5\,\% at fixed $A$ raises $V_B$ to 262.5~V and leaves $n_B$ at 8. A fall of $A$ by 10\,\% at fixed $b$ raises $V_B$ to 253.3~V and changes $n_B$ by $\ln0.9$, to 7.89. These shifts are assumed in size and in sign, and show only the sensitivity of the result; a rise of $A$ by 20\,\% would raise $n_B$ by $\ln1.2$, to 8.18.

\emph{Dead space.} A carrier must gain the ionization threshold energy before it can ionize. For a threshold of 5~eV the required distance is at least 20~nm, or 2\,\% of $W$; energy lost to the lattice on the way makes it longer. This fraction measures how nearly local the process is. If every carrier is held inactive over this distance after injection, birth or ionization, $V_B$ rises to 251--252~V. The exponent $n_B$ falls to about 7.7 when $\alpha$ is taken as the rate beyond the dead space, or to about 7.85 when $1/\alpha$ is kept as the mean distance between ionizations. In much thinner layers the local coefficient (\ref{eq:alpha}) would no longer be adequate.

\emph{Tunnelling.} Let $u$ be the energy above the valence band edge inside the gap $E_g$. A symmetric two-band model with band-edge mass $m$ has the decay constant $\kappa=\sqrt{2mu(E_g-u)/E_g}/\hbar$. Along the field $dx=du/(qE)$, with $q$ the elementary charge. Since $\int_0^{E_g}\!\sqrt{u(E_g-u)}\,du=\pi E_g^2/8$, the tunnel probability is $e^{-S}$ with
\begin{equation}
S=2\int\kappa\,dx=\frac{\pi\sqrt m\,E_g^{3/2}}{2\sqrt2\,\hbar qE}.
\end{equation}
For $E_g=3.4$~eV and a mass of 0.2 free-electron masses, $S=45.1$ at breakdown. This is the probability at zero transverse wave vector $k_\perp$. In the same model $(E_g/2)^2$ is replaced by $(E_g/2)^2+P^2k_\perp^2$, with $P^2=\hbar^2E_g/(2m)$, which adds $\pi Pk_\perp^2/(qE)$ to $S$. Summing over $k_\perp$ and both spins gives $(qE)^2e^{-S}/(4\pi^3\hbar P)$ pairs per unit volume and time, or a current density of about $4\times10^{-10}$~A/cm$^2$ from the layer. Letting every valence electron attempt with the probability $e^{-S}$ would give some $10^4$ times more and is only an upper bound. The value is very sensitive to the assumed mass: about $10^{-7}$~A/cm$^2$ for 0.15 and $2\times10^{-12}$~A/cm$^2$ for 0.25 free-electron masses. The two members of a tunnelling pair appear a distance $E_g/(qE)\approx14$~nm apart, and together they drift over $W$ less this distance. With equal coefficients such a pair is therefore multiplied by nearly the same $M$ as an injected carrier. Tunnelling thus adds to the primary current and leaves the exponent nearly unchanged, provided that this current, which itself varies with voltage, is included in the primary current when the gain is extracted.

The uniform field also excludes the crowding of field at the edge of a real junction. If the edge breaks down first, the measured exponent belongs to the edge and not to the layer treated here.

\section*{Calculated quantities}
\begin{verbatim}
Layer width W = 1000 nm
Field constant b = 20.0 MV/cm
Prefactor A set by breakdown = 2.981e+07 1/cm
Product A W = 2981.0 (no unit)
Breakdown field E_B = 2.500 MV/cm
Breakdown voltage V_B = 250.0 V
Exponent at breakdown, numerical = 8.00000 (no unit)
Exponent at breakdown, b/E_B = 8.00000 (no unit)
Width 500 nm: E_B = 2.737 MV/cm, n = 7.307
Width 2000 nm: E_B = 2.301 MV/cm, n = 8.693
V/V_B = 0.80: alpha W = 0.1353, M = 1.157, Miller M = 1.202, local n = 10.000
V/V_B = 0.90: alpha W = 0.4111, M = 1.698, Miller M = 1.756, local n = 8.889
V/V_B = 0.99: alpha W = 0.9224, M = 12.882, Miller M = 12.944, local n = 8.081
Miller M minus model M close to breakdown = 0.0625 (no unit)
Simulated M at V/V_B = 0.90, 200000 starts = 1.697 (no unit)
Hole/electron coefficient ratio assumed = 10 (no unit)
  at breakdown alpha W = 0.2558, beta W = 2.5584
  exponent, electron injection = 20.47 (no unit)
  exponent, hole injection = 2.05 (no unit)
Doping assumed = 1.0e+16 1/cm^3, permittivity = 10
  field change across layer = 0.181 MV/cm
  breakdown voltage = 249.67 V, exponent = 7.965
Built-in voltage assumed = 3.0 V
  exponent in applied voltage = 7.904 (no unit)
Ionization threshold assumed = 5.0 eV
  dead space = 20.0 nm, fraction of W = 0.020
b raised by 5 %: V_B = 262.5 V, n = 8.000
A lowered by 10 %: V_B = 253.3 V, n = 7.895
Gap assumed = 3.4 eV, mass = 0.2 free-electron masses
  lattice period = 5.0 angstrom, valence electrons = 3.5e+23 1/cm^3
  tunnel length = 13.6 nm, exponent = 45.1
  tunnel probability = 2.5e-20 (no unit)
  attempt rate = 3.0e+13 1/s
  crude tunnel current density = 4e-06 A/cm^2
\end{verbatim}
